# Collisions lost when a Monte Carlo step allows at most one: a program that tests the result

```python
"""
Result under test: a Monte Carlo code that allows at most one collision per
time step, with probability P = 1 - exp(-x), x = rate * step, loses the fraction
    d(x) = 1 - (1 - exp(-x)) / x
of all collisions, a little over 9 percent at x = 0.2.
Also tested: the ratio of the code's drift velocity to the true one,
    R = x / P - x * (1 - c) / 2,
where c is the mean fraction of the velocity along the field that survives a
collision. Collisions act at the end of a step; velocity is averaged along it.
Example: electrons in germanium, with rough typical parameters.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq

rng = np.random.default_rng(12345)


def lost_fraction(x):
    return 1 + math.expm1(-x) / x


def velocity_ratio(x, probability, c):
    return x / probability - x * (1 - c) / 2


# ---------- example inputs (rough typical values for germanium) ----------
rate = 4.0e12             # 1/s
step = 0.05e-12           # s
temperature = 300.0       # K
hot_temperature = 350.0   # K
mass_long, mass_trans = 1.6, 0.08   # in electron masses
field = 1.0e4             # V/m
density = 1.0e21          # 1/m^3
energy_relaxation = 5.0e-12         # s
breakdown_field = 1.0e7   # V/m
x = rate * step
P = -math.expm1(-x)
d = lost_fraction(x)

# ---------- number of collisions in one step, from the rate equations ----------
size = 16
generator = -np.eye(size) + np.diag(np.ones(size - 1), -1)
p_n = expm(generator * x)[:, 0]
for n in range(8):
    assert abs(p_n[n] - x**n * math.exp(-x) / math.factorial(n)) < 1e-12
numbers = np.arange(size)
mean_count = float(numbers @ p_n)
missed = float((numbers[2:] - 1) @ p_n[2:])
assert abs(mean_count - x) < 1e-12
assert abs(missed - (x - P)) < 1e-12
assert abs(missed / mean_count - d) < 1e-11
assert 0.09 < d < 0.095

# ---------- random exponential flights sorted into time steps ----------
n_events = 4_000_000
times = np.cumsum(rng.exponential(1.0, n_events))   # unit: mean free time
bins = np.floor(times / x).astype(np.int64)
repeated = np.concatenate(([False], bins[1:] == bins[:-1]))
blocks = repeated.reshape(200, -1).mean(axis=1)
sim_loss = float(blocks.mean())
sim_error = float(blocks.std(ddof=1) / math.sqrt(len(blocks)))
assert sim_error < 5e-4
assert abs(sim_loss - d) < 5 * sim_error

# ---------- bounds on the lost fraction ----------
for y in (0.01, 0.1, 0.2, 0.5, 1.0, 3.0):
    direct = quad(lambda s: 1 - math.exp(-s), 0, y)[0] / y
    assert abs(direct - lost_fraction(y)) < 1e-10
    assert y / 2 - y**2 / 6 < direct < y / 2


# ---------- drift velocity: simulated code and event-driven truth ----------
def simulate_code(x_step, probability, c, electrons=40000, steps=400):
    """Mean velocity in units of acceleration * mean free time."""
    v = np.zeros(electrons)
    total = np.zeros(electrons)
    for k in range(steps + 100):
        if k >= 100:
            total += v + x_step / 2
        v += x_step
        hit = rng.random(electrons) < probability
        v[hit] *= c
    mean = total / steps
    return mean.mean(), mean.std(ddof=1) / math.sqrt(electrons)


def simulate_truth(c, electrons=20000, flights=300):
    """Continuous-time flights; same velocity unit."""
    v = np.zeros(electrons)
    distance = np.zeros(electrons)
    duration = np.zeros(electrons)
    for k in range(flights + 40):
        t = rng.exponential(1.0, electrons)
        if k >= 40:
            distance += v * t + t**2 / 2
            duration += t
        v = c * (v + t)
    groups = (distance.reshape(100, -1).sum(axis=1)
              / duration.reshape(100, -1).sum(axis=1))
    return groups.mean(), groups.std(ddof=1) / 10


for c in (0.0, 0.5):
    mean, error = simulate_truth(c)
    assert error < 0.005
    assert abs(mean - 1 / (1 - c)) < 5 * error

sim_ratio = {}
for label, probability, c in (("exp0", P, 0.0), ("exp5", P, 0.5),
                              ("lin0", x, 0.0)):
    mean, error = simulate_code(x, probability, c)
    sim_ratio[label] = mean * (1 - c)
    assert error < 0.005
    assert abs(mean * (1 - c) - velocity_ratio(x, probability, c)) < 5 * error

# explicit sum over flights of k whole steps, for randomizing collisions
k = np.arange(1, 401)
weight = np.exp(-(k - 1) * x) * P
flight_sum = float((weight * (k * x)**2 / 2).sum() / (weight * k * x).sum())
R0 = velocity_ratio(x, P, 0.0)
assert abs(flight_sum - R0) < 1e-10
assert abs(flight_sum - (x / 2) / math.tanh(x / 2)) < 1e-10
assert abs(flight_sum - (1 + x**2 / 12)) < x**4 / 500

# ---------- step for a one percent loss ----------
x_one = brentq(lambda y: lost_fraction(y) - 0.01, 1e-4, 1.0)
assert abs(x_one / 0.02 - 1) < 0.01

# ---------- germanium: mobility and valley anisotropy ----------
inverse_mass = (1 / mass_long + 2 / mass_trans) / 3
mass_cond = 1 / inverse_mass
axes = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / math.sqrt(3)
tensors = [np.eye(3) / mass_trans
           + (1 / mass_long - 1 / mass_trans) * np.outer(a, a) for a in axes]
for direction in (np.array([1.0, 0, 0]), axes[0]):
    valley = np.array([direction @ t @ direction for t in tensors])
    assert abs(valley.mean() - inverse_mass) < 1e-10
valley_relative = valley / inverse_mass     # field along [111]
mobility = const.e / (rate * mass_cond * const.m_e)
drift = mobility * field

# ---------- size of neglected effects ----------
kT = const.k * temperature


def thermal_mean(function):
    """Average over a Maxwell gas; u is the square root of energy / kT."""
    return quad(lambda u: 4 / math.sqrt(math.pi) * u**2 * math.exp(-u**2)
                * function(u), 0, 10)[0]


mean_u = thermal_mean(lambda u: u)
assert abs(thermal_mean(lambda u: 1.0) - 1) < 1e-9
loss_energy = 1 - thermal_mean(lambda u: -math.expm1(-x * u / mean_u)) / x
mobility_energy = thermal_mean(lambda u: u**2 * mean_u / u) / thermal_mean(lambda u: u**2)
assert abs(mobility_energy - 8 / (3 * math.pi)) < 1e-8
assert loss_energy > d
x_hot = x * (hot_temperature / temperature)**1.5
thermal_speed = math.sqrt(3 * kT / (mass_cond * const.m_e))
gain_step = const.e * field * thermal_speed * step
heating = const.e * field * drift * energy_relaxation / (1.5 * kT)
mass_dos = (mass_long * mass_trans**2)**(1 / 3) * const.m_e
band_density = 4 * 2 * (2 * math.pi * mass_dos * kT / const.h**2)**1.5
occupancy = density / band_density
broadening = const.hbar * rate
assert gain_step / kT < 0.05 and heating < 0.05 and occupancy < 0.01

# ---------- output ----------
print("INPUTS (rough typical values, germanium electrons)")
print(f"collision rate = {rate*1e-12:.2f} 1/ps")
print(f"time step = {step*1e12:.3f} ps")
print(f"temperature = {temperature:.0f} K")
print(f"longitudinal, transverse mass = {mass_long:.2f}, {mass_trans:.2f} m_e")
print(f"field = {field/100:.0f} V/cm")
print(f"electron density = {density*1e-6:.1e} cm^-3")
print("COLLISION COUNT")
print(f"rate times step x = {x:.3f}")
for n in range(4):
    print(f"probability of {n} collisions in a step = {p_n[n]:.6f}")
print(f"probability of at least one, P = {P:.6f}")
print(f"missed collisions per step = {missed:.6f}")
print(f"recorded / true frequency = {P/x:.5f}")
print(f"lost fraction d = {100*d:.3f} %")
print(f"bounds on d = {100*(x/2-x**2/6):.3f} % to {100*x/2:.3f} %")
print(f"simulated loss = {100*sim_loss:.3f} +- {100*sim_error:.3f} %")
print(f"recorded frequency = {P/step*1e-12:.4f} 1/ps")
print(f"true mean time between collisions = {1e12/rate:.4f} ps")
print(f"code mean time between collisions = {step/P*1e12:.4f} ps")
print(f"excess of code mean time = {100*(x/P-1):.2f} %")
for y in (0.02, 0.05, 0.1, 0.5, 1.0):
    print(f"lost fraction at x = {y:.2f}: {100*lost_fraction(y):.2f} %")
print(f"x for 1 % loss = {x_one:.5f}")
print(f"time step for 1 % loss = {x_one/rate*1e15:.2f} fs")
print("DRIFT VELOCITY")
print(f"conductivity mass = {mass_cond:.4f} m_e")
print(f"true model mobility = {mobility*1e4:.0f} cm2/Vs")
print(f"code mobility, c = 0: {mobility*R0*1e4:.0f} cm2/Vs")
print(f"true model drift velocity = {drift*100:.3e} cm/s")
print(f"code/true velocity, c = 0: {R0:.5f} (simulated {sim_ratio['exp0']:.4f})")
print(f"code/true velocity, c = 0.5: {velocity_ratio(x,P,0.5):.5f}"
      f" (simulated {sim_ratio['exp5']:.4f})")
print(f"limit of code/true velocity for c near 1 = {x/P:.5f}")
print(f"P replaced by x, c = 0: {velocity_ratio(x,x,0):.5f}"
      f" (simulated {sim_ratio['lin0']:.4f})")
print("NEGLECTED EFFECTS")
print(f"loss if rate grows as sqrt(energy), same mean = {100*loss_energy:.2f} %")
print(f"mobility factor for that rate = {mobility_energy:.4f}")
print(f"at {hot_temperature:.0f} K, rate as T^1.5: x = {x_hot:.4f},"
      f" loss = {100*lost_fraction(x_hot):.2f} %")
print(f"thermal energy kT = {kT/const.e*1e3:.2f} meV")
print(f"field energy gain in a step at thermal speed = {gain_step/const.e*1e3:.3f} meV")
print(f"assumed energy relaxation time = {energy_relaxation*1e12:.1f} ps")
print(f"carrier heating / mean thermal energy = {100*heating:.2f} %")
print(f"valley/mean mobility, field [111]: {valley_relative[0]:.3f} (one),"
      f" {valley_relative[1]:.3f} (three)")
print(f"band-edge occupancy = {occupancy:.2e}")
print(f"collision broadening hbar*rate = {broadening/const.e*1e3:.2f} meV")
print(f"field / rough breakdown field = {field/breakdown_field:.1e}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
INPUTS (rough typical values, germanium electrons)
collision rate = 4.00 1/ps
time step = 0.050 ps
temperature = 300 K
longitudinal, transverse mass = 1.60, 0.08 m_e
field = 100 V/cm
electron density = 1.0e+15 cm^-3
COLLISION COUNT
rate times step x = 0.200
probability of 0 collisions in a step = 0.818731
probability of 1 collisions in a step = 0.163746
probability of 2 collisions in a step = 0.016375
probability of 3 collisions in a step = 0.001092
probability of at least one, P = 0.181269
missed collisions per step = 0.018731
recorded / true frequency = 0.90635
lost fraction d = 9.365 %
bounds on d = 9.333 % to 10.000 %
simulated loss = 9.379 +- 0.013 %
recorded frequency = 3.6254 1/ps
true mean time between collisions = 0.2500 ps
code mean time between collisions = 0.2758 ps
excess of code mean time = 10.33 %
lost fraction at x = 0.02: 0.99 %
lost fraction at x = 0.05: 2.46 %
lost fraction at x = 0.10: 4.84 %
lost fraction at x = 0.50: 21.31 %
lost fraction at x = 1.00: 36.79 %
x for 1 % loss = 0.02013
time step for 1 % loss = 5.03 fs
DRIFT VELOCITY
conductivity mass = 0.1171 m_e
true model mobility = 3756 cm2/Vs
code mobility, c = 0: 3768 cm2/Vs
true model drift velocity = 3.756e+05 cm/s
code/true velocity, c = 0: 1.00333 (simulated 1.0040)
code/true velocity, c = 0.5: 1.05333 (simulated 1.0533)
limit of code/true velocity for c near 1 = 1.10333
P replaced by x, c = 0: 0.90000 (simulated 0.9018)
NEGLECTED EFFECTS
loss if rate grows as sqrt(energy), same mean = 10.81 %
mobility factor for that rate = 0.8488
at 350 K, rate as T^1.5: x = 0.2520, loss = 11.61 %
thermal energy kT = 25.85 meV
field energy gain in a step at thermal speed = 0.171 meV
assumed energy relaxation time = 5.0 ps
carrier heating / mean thermal energy = 0.48 %
valley/mean mobility, field [111]: 0.073 (one), 1.309 (three)
band-edge occupancy = 9.85e-05
collision broadening hbar*rate = 2.63 meV
field / rough breakdown field = 1.0e-03
ALL CHECKS PASSED
```
